# Energy disorder from frozen random dipoles in a low-k dielectric

## Problem

A carrier of charge $+e$ occupies one site of a simple cubic lattice with spacing $a=0.7$ nm. Every other site holds a point dipole of moment $p=1$ D. The dipole directions are independent, isotropic and frozen. The carrier's own site has no dipole. All potentials are divided by a uniform relative permittivity $\varepsilon=2.5$, and $p$ is the effective moment that enters this screened potential.

1. Find the standard deviation $\sigma$ of the carrier's electrostatic energy.
2. How close is the energy distribution to a Gaussian?
3. How strongly are the energies of neighbouring sites correlated? Compare their typical difference with the energy drop per spacing in a field of 1 MV/cm.
4. Which assumptions matter most if the model is applied to a porous low-k film?

## Hints

**For 1.** Write the energy as a sum of independent terms, one per dipole. Average before summing: the mean of each term vanishes, and only squares survive in the variance.

**For 2.** Fourth cumulants of independent variables add, just as variances do.

**For 3.** Two sites feel the same distant dipoles. Replace the lattice sum by an integral of $\nabla(1/r)\cdot\nabla(1/|\mathbf r-\mathbf R|)$ when the separation is large.

**For 4.** Ask which shell of dipoles supplies most of the variance, and whether a macroscopic permittivity is justified there.

## Solution

### 1. The standard deviation

Place the carrier at the origin and a dipole at $\mathbf r$, made of charges $\pm q$ at $\mathbf r\pm\mathbf d/2$, with $\mathbf p=q\mathbf d$. For $d\ll r$,

$$\frac{1}{|\mathbf r\pm\mathbf d/2|}\simeq\frac1r\mp\frac{\mathbf r\cdot\mathbf d}{2r^3}.$$

The energy is the carrier charge times the difference of the two potentials:

$$U=\frac{eq}{4\pi\varepsilon_0\varepsilon}\left(\frac{1}{|\mathbf r+\mathbf d/2|}-\frac{1}{|\mathbf r-\mathbf d/2|}\right)=-\frac{e\,\mathbf p\cdot\hat{\mathbf r}}{4\pi\varepsilon_0\varepsilon r^2}.$$

Put $\mathbf r=a\mathbf n$, where $\mathbf n$ is a nonzero integer vector of length $n$, and define $c_{\mathbf n}=-\hat{\mathbf p}_{\mathbf n}\cdot\hat{\mathbf n}$. The total energy is

$$U=u_1\sum_{\mathbf n\ne0}\frac{c_{\mathbf n}}{n^2},\qquad u_1=\frac{ep}{4\pi\varepsilon_0\varepsilon a^2}.$$

For an isotropic direction, the cosine $c$ is uniform on $[-1,1]$. Hence $\langle c\rangle=0$ and $\langle c^2\rangle=\frac12\int_{-1}^1c^2\,dc=\frac13$. Independence removes the cross terms, so

$$\sigma^2=\frac{u_1^2}{3}S_4,\qquad S_4=\sum_{\mathbf n\ne0}\frac1{n^4}.$$

Reversing the carrier's sign reverses $U$ but leaves its symmetric distribution unchanged.

The sum converges because the tail beyond radius $L$ is approximately $\int_L^\infty4\pi n^2\,dn/n^4=4\pi/L$. To evaluate it accurately, use $\int_0^\infty te^{-\alpha t}dt=1/\alpha^2$ with $\alpha=\pi n^2$:

$$S_4=\pi^2\int_0^\infty t\,[\theta^3(t)-1]\,dt,\qquad \theta(t)=\sum_{k=-\infty}^{\infty}e^{-\pi k^2t}.$$

Poisson summation gives $\theta(t)=t^{-1/2}\theta(1/t)$. On $0<t<1$, set $t=1/s$, so that $t\,dt$ becomes $s^{-3}ds$ after the limits are exchanged:

$$\int_0^1t[\theta^3(t)-1]dt=\int_1^\infty\left[s^{-3/2}\theta^3(s)-s^{-3}\right]ds.$$

Write $\theta^3=(\theta^3-1)+1$. The separated elementary part is $\int_1^\infty(s^{-3/2}-s^{-3})ds=2-\frac12=\frac32$. Therefore

$$S_4=\pi^2\left\{\frac32+\int_1^\infty(t+t^{-3/2})[\theta^3(t)-1]dt\right\}=16.532.$$

A direct sum to $L=60$, with the tail $4\pi/L$ added, gives the same value to the digits shown. Thus

$$\boxed{\sigma=\sqrt{\frac{S_4}{3}}\,u_1=2.35\,\frac{ep}{4\pi\varepsilon_0\varepsilon a^2}}$$

For the numbers, $e^2/(4\pi\varepsilon_0)=1.440$ eV nm and $1\ \mathrm D=0.02082\,e$ nm, so

$$u_1=\frac{1.440\times0.02082}{2.5\times0.7^2}\ \mathrm{eV}=0.02447\ \mathrm{eV},$$

$$\sigma=2.3475\times0.024473\ \mathrm{eV}=0.05745\ \mathrm{eV}\approx57\ \mathrm{meV}.$$

A simulation with random dipole vectors on periodic lattices of $64^3$ sites gives 0.0574 eV. It used twelve realisations, a cutoff of 31 spacings and the continuum variance beyond that cutoff.

At fixed $p$ and $\varepsilon$, $\sigma$ scales as $a^{-2}$. Increasing the spacing to 1.0 nm would reduce it by the factor $0.49$, to about 28 meV.

### 2. The shape of the distribution

For one cosine, $\langle c^4\rangle=\frac15$, so its fourth cumulant is

$$\langle c^4\rangle-3\langle c^2\rangle^2=\frac15-\frac13=-\frac2{15}.$$

Adding the cumulants of all terms and dividing by $\sigma^4=u_1^4S_4^2/9$ gives the excess kurtosis

$$\gamma=\frac{-(2/15)u_1^4S_8}{u_1^4S_4^2/9}=-\frac65\frac{S_8}{S_4^2},\qquad S_8=\sum_{\mathbf n\ne0}\frac1{n^8}=6.946.$$

Hence $\gamma=-0.0305$; a Gaussian has zero. The negative sign means that the fourth moment is slightly smaller than that of a Gaussian of the same variance.

The whole distribution follows from its characteristic function. For a uniform cosine, $\frac12\int_{-1}^1e^{i\tau c/n^2}dc=\sin(\tau/n^2)/(\tau/n^2)$, and independence gives

$$\left\langle e^{i\tau U/u_1}\right\rangle=\prod_{\mathbf n\ne0}\frac{\sin(\tau/n^2)}{\tau/n^2}.$$

Numerical inversion puts 4.52% of sites outside $\pm2\sigma$, against 4.55% for a Gaussian. Outside $\pm3\sigma$ the fractions are 0.25% and 0.27%. The Gaussian is therefore good in the centre, but already overestimates the population beyond $3\sigma$ by about 8% relative to the model. The overestimate grows to a factor of about 1.3 at $4\sigma$ and 2 at $5\sigma$, so the Gaussian should not be used for much rarer sites. The sign and size of the error belong to the fully occupied, uniformly screened lattice. If sites are filled with probability $f$ (part 4), the fourth cumulant per site becomes $f/5-f^2/3$, which turns positive below $f=0.6$; at $f=0.2$ the excess kurtosis is $+0.15$ and the Gaussian underestimates the population beyond $3\sigma$ by about a quarter. With the unscreened first shell of part 4 it is $-0.12$, and the Gaussian overestimates that population by about 45%. For the random positions of Variation 1 the excess kurtosis is $+9a^3/(100\pi r_0^3)$, which is $+0.03$ at $r_0=a$ and $+0.12$ at $r_0=0.620a$, and the Gaussian then underestimates the tail.

In the Gaussian approximation, the full width at half maximum is $2\sqrt{2\ln2}\,\sigma=0.135$ eV.

### 3. Neighbouring sites

Let the second site be at $a\mathbf m$. Isotropy gives $\langle\hat p_i\hat p_j\rangle=\delta_{ij}/3$, while different dipoles are uncorrelated. Multiplying the two energies and averaging gives

$$\langle U_0U_{\mathbf m}\rangle=\frac{u_1^2}{3}\sum_{\mathbf n\ne0,\mathbf m}\frac{\mathbf n\cdot(\mathbf n-\mathbf m)}{n^3|\mathbf n-\mathbf m|^3}.$$

The dipoles at both sites are absent from this sum: each is excluded from the energy of its own site.

At large separation, replace the sum by an integral. In units of $a$, the summand is $\nabla f\cdot\nabla g$, with $f=1/r$ and $g=1/|\mathbf r-\mathbf m|$. Integration by parts gives

$$\int\nabla f\cdot\nabla g\,d^3r=-\int f\nabla^2g\,d^3r=4\pi f(\mathbf m)=\frac{4\pi}{m}.$$

Here $\nabla^2g=-4\pi\delta(\mathbf r-\mathbf m)$. The surface term vanishes because $f\nabla g$ falls as $r^{-3}$ while the area grows as $r^2$. Dividing by the variance gives

$$c(m)\simeq\frac{4\pi}{S_4m}=\frac{0.760}{m}.$$

Explicit lattice sums along a cube axis give 0.152 at five spacings, in agreement with this law. At one spacing the sum gives $c_1=0.695$, below the asymptotic 0.760, so the lattice value must be used there.

The spread of the neighbour difference follows by expanding the square:

$$\sigma_\Delta^2=\langle(U_0-U_1)^2\rangle=2\sigma^2-2c_1\sigma^2,$$

$$\sigma_\Delta=\sigma\sqrt{2(1-0.695)}=0.045\ \mathrm{eV}.$$

Independent site energies would give $\sqrt2\,\sigma=0.081$ eV. The landscape is thus smoother between neighbours than $\sigma$ alone suggests.

A macroscopic field of 1 MV/cm is 0.1 V/nm. Over 0.7 nm it changes the energy of a charge $e$ by 0.070 eV, which exceeds $\sigma_\Delta$. The two are equal near $0.045\ \mathrm V/0.7\ \mathrm{nm}=0.64$ MV/cm. This ordering relies on uniform screening: with the unscreened first shell of part 4, $\sigma_\Delta$ rises to about 0.11 eV and the crossing moves to about 1.6 MV/cm. For a bare moment on the polarisable lattice of part 4, $\sigma_\Delta$ is 0.084 eV, also above 0.070 eV, and the crossing lies near 1.2 MV/cm. This compares energy scales; it does not predict a mobility or a leakage current, which also need transfer rates and trap densities.

The correlation also matters for defects. If a defect level and the local band edge sample the same potential, both shift together. Their energies relative to a distant electrode then spread by about $\sigma$, but the trap depth relative to the local band edge spreads less. The cancellation is only partial when the band-edge state covers several sites: if it averages the site energies with equal weight over all lattice sites within 1, 2 or 5 spacings of the defect (7, 33 or 515 sites), the depth still spreads by $0.38\sigma$, $0.60\sigma$ or $0.85\sigma$. The averaged band edge itself then spreads by less than $\sigma$, namely $0.79\sigma$, $0.65\sigma$ or $0.43\sigma$.

### 4. Which assumptions matter

**Screening nearby.** The six nearest dipoles supply $6/S_4=36\%$ of the variance, at a distance where a macroscopic permittivity is doubtful. If these six were wholly unscreened, their energies would grow by $\varepsilon$ and their variance by $\varepsilon^2$. With the other shells unchanged,

$$\frac{\sigma'}{\sigma}=\sqrt{1+\frac{6(\varepsilon^2-1)}{S_4}}=1.70,\qquad\sigma'=0.098\ \mathrm{eV}.$$

For an effective moment this is a deliberately severe estimate, not a rigorous bound: a lattice of polarisable points with $\varepsilon=2.5$ raises $\sigma$ by only about 10% relative to uniform screening of the same far-field moment.

**Meaning of the moment.** Suppose instead that $p$ is the bare moment of a rigid dipole in a spherical vacuum cavity. Take the cavity radius as the unit of length and omit the common prefactor. The potential is $(r^{-2}+Br)\cos\theta$ inside and $Cr^{-2}\cos\theta$ outside. Continuity of potential and normal displacement at $r=1$ requires

$$1+B=C,\qquad -2+B=-2\varepsilon C.$$

Eliminating $B$ gives $C=3/(2\varepsilon+1)$. The simple screened potential has $C=1/\varepsilon$, so the correction is $3\varepsilon/(2\varepsilon+1)=1.25$, and $\sigma$ becomes 0.072 eV. This factor must not be applied if $p$ is already the effective moment. It also depends on the cavity picture. For bare dipoles on a cubic lattice of polarisable points with the same $\varepsilon$, distant dipoles carry the Lorentz factor $(\varepsilon+2)/3=1.5$ and the first shell a factor 1.93, so $\sigma$ grows by about 1.65, to 0.095 eV.

**Missing dipoles.** If each site is filled independently with probability $f$, each variance term is multiplied by $f$, so $\sigma$ is multiplied by $\sqrt f$. For $f=0.75$ the factor is 0.87. This holds at fixed $\varepsilon$. If the empty sites also lose their polarisable matter, the Clausius–Mossotti relation lowers $\varepsilon$ from 2.5 to 2.0, and at fixed effective moment the factor becomes $0.866\times2.5/2.0=1.08$; at fixed bare moment on the polarisable lattice it is 0.96 instead. These factors cover the permanent dipoles only. With matter missing at random, the carrier's own polarisation energy also varies from site to site, by about 0.05–0.06 eV on a lattice of polarisable points with $f=0.75$. That is as large as $\sigma$, and at fixed effective moment it brings the total spread to about 0.08–0.09 eV. Clustered pores need a calculation that distinguishes carriers in the solid from those near pore walls.

**Boundaries.** In the continuum approximation, which is 3% low at $z=1$ and accurate from $z=2$ on, a plane at distance $z$ spacings contributes $\int_0^\infty2\pi\rho\,d\rho/(\rho^2+z^2)^2=\pi/z^2$ to $S_4$. Cutting the material off at $\pm h$ therefore removes about $2\int_h^\infty\pi\,dz/z^2=2\pi/h$. In the middle of a 100 nm film, $h=71$ and $\sigma$ falls by only 0.3%. In the outermost layer the lattice sum gives a factor 0.83, or 47 meV. Both results assume the same permittivity outside and no image charges, so they do not describe a metal contact. With image charges, a grounded metal plane half a spacing or one spacing beyond the outermost layer gives a factor 0.50 or 0.65 there, and in the middle of a 15 nm gap between two such planes $\sigma$ falls by 2.5%.

**Independent directions.** The head-to-tail energy of two neighbouring dipoles has magnitude $2p^2/(4\pi\varepsilon_0\varepsilon a^3)=1.5$ meV, or $0.056\,k_BT$ at 300 K. This supports weak pair alignment if the directions were set by thermal equilibrium at that temperature. The coupling is long-ranged, however, and its collective effect would then lower the variance by about 6% and $\sigma$ by about 3%. These values assume uniform screening of an effective moment. For a bare moment on the polarisable lattice the pair energy is 4.4 meV, or $0.17\,k_BT$, and the collective lowering is nearly twice as large. Chemical bonding could still impose correlations.

**The real material.** The parameters are a rough model of porous organosilicate glass, for which a permittivity near 2.5 is reasonable. The moment and spacing are round choices for its polar groups, not measurements of a film. The real network is amorphous, has pores and contains groups with different moments. The spacing matters strongly, since $\sigma\propto pa^{-2}$: part 1 showed that 1.0 nm instead of 0.7 nm halves $\sigma$. Of the increases in $\sigma$ sized in part 4, at fixed moment and spacing, that from loss of screening in the first shell is the largest: its severe estimate raises $\sigma$ by 70%, and reading $p$ as a bare moment on a polarisable lattice raises it by nearly as much, 65%. Bonding disorder, defect chemistry and site-to-site changes of the carrier's polarisation energy near pores can broaden levels further and are absent from the model. The value 0.057 eV is therefore a scale for the dipolar contribution, not a prediction of the total trap-level width.

## Variation 1: random positions

*Keep the mean density $a^{-3}$, but place the dipoles at random outside a sphere of radius $r_0$ around the carrier. What replaces $S_4$?*

Each dipole still contributes zero mean, so fluctuations in the number of dipoles add no separate term. Integrating the mean square over position gives

$$\sigma_{\rm ran}^2=\frac{u_1^2a^4}{3}\int_{r_0}^{\infty}\frac{4\pi r^2}{a^3r^4}\,dr=\frac{u_1^2}{3}\frac{4\pi a}{r_0}.$$

Thus $S_4$ is replaced by $4\pi a/r_0$. For $r_0=a$, the spread is $0.872\sigma=50$ meV. For $r_0=0.620a$, the radius of a sphere of volume $a^3$, it is $1.107\sigma=64$ meV. At fixed density the spread varies as $r_0^{-1/2}$, so the choice of closest approach decides whether it lies above or below the lattice value. As $r_0\to0$ the variance diverges through rare, very close dipoles, for which the point-dipole model fails. The central width stays finite: the full width at half maximum divided by 2.355 is 62 meV at $r_0=0.620a$ and levels off near 78 meV for $r_0\le0.2a$, although $\sigma_{\rm ran}$ is already 112 meV at $r_0=0.2a$. For small $r_0$ the standard deviation therefore no longer measures the typical spread.

## Variation 2: dipoles that can rotate

*Let the dipoles rotate freely at 300 K and ignore their mutual interactions. By how much does a stationary carrier lower its mean interaction energy?*

Let $c$ now be the cosine of the angle between a dipole and the carrier's field. Its energy is $-wc$, with $w=u_1/n^2$. Set $x=w/k_BT$. The orientational partition function is $Z=\int_{-1}^1e^{xc}dc=2\sinh x/x$, so

$$\langle c\rangle=\frac{d\ln Z}{dx}=\coth x-\frac1x\simeq\frac x3\quad(x\ll1).$$

In this linear regime the total mean interaction energy is

$$\langle U\rangle\simeq-\sum_{\mathbf n\ne0}\frac{w^2}{3k_BT}=-\frac{u_1^2S_4}{3k_BT}=-\frac{\sigma^2}{k_BT}.$$

With $k_BT=0.02585$ eV, this is $-0.128$ eV. For the nearest dipoles $x=0.95$, which is not small, yet the full expression gives $-0.125$ eV. The linear result is slightly too large in magnitude because alignment saturates.

The free-energy shift is smaller. Relative to no carrier it is $-k_BT\sum\ln(\sinh x/x)\simeq-k_BT\sum x^2/6=-\sigma^2/(2k_BT)$, or about $-0.064$ eV. The other half of the interaction energy is offset by the entropy lost on alignment.

The full expression gives $-0.063$ eV, and the neglected dipole–dipole coupling would reduce the magnitude by a further 6% or so, to about $-0.059$ eV. At these parameters the shift is comparable with the frozen spread itself. The ratio is about $\sigma/(2k_BT)$, so it falls to about 0.5 at $a=1.0$ nm and rises to about 1.7 for a bare moment on the polarisable lattice. Whether the dipoles can turn during the carrier's stay is a physical question that must be settled before the model is used. If they can, $\varepsilon$ must exclude their rotational response, or that response is counted twice. The remaining computed values are in the numerical output below.

## Calculated quantities

```
Dipole moment: 1.0 D
Lattice spacing: 0.7 nm
Relative permittivity: 2.5
Temperature: 300 K; kT: 0.02585 eV
Nearest-neighbour energy scale u1: 0.02447 eV
Lattice sum S4, direct: 16.5323
Lattice sum S4, theta integral: 16.5323
Lattice sum S8: 6.9458
Coefficient sqrt(S4/3): 2.3475
Site-energy standard deviation: 0.05745 eV
Same standard deviation: 57.45 meV
Simulated standard deviation: 0.05743 eV
Gaussian full width at half maximum: 0.1353 eV
First-shell share of variance: 36.3 %
Excess kurtosis: -0.0305
Outside 2 sigma, model: 4.521 %
Outside 2 sigma, Gaussian: 4.550 %
Outside 3 sigma, model: 0.250 %
Outside 3 sigma, Gaussian: 0.270 %
Correlation at 1 spacings: lattice 0.6946, asymptotic 0.7601
Correlation at 3 spacings: lattice 0.2508, asymptotic 0.2534
Correlation at 5 spacings: lattice 0.1518, asymptotic 0.1520
Correlation at 10 spacings: lattice 0.0760, asymptotic 0.0760
Neighbour-difference spread: 0.04490 eV
Simulated neighbour spread: 0.04491 eV
Independent-site difference spread: 0.08125 eV
Applied field: 1.0 MV/cm
Applied energy drop per spacing: 0.0700 eV
Vacuum-cavity factor: 1.250; sigma: 0.0718 eV
Unscreened first-shell factor: 1.705; sigma: 0.0979 eV
Random-position factor, exclusion 1 spacing: 0.872
Random-position factor, exclusion 0.620 spacing: 1.107
Dipole filling: 0.75; sigma factor: 0.866
Simulated factor at that filling: 0.863
Dipole length: 0.1 nm; first-shell rms factor: 1.0000
Film thickness: 100 nm; midpoint sigma factor: 0.9973
Outermost-layer sigma factor: 0.826
Largest neighbour dipole coupling: 1.456 meV
That coupling divided by kT: 0.0563
Carrier-dipole scale u1 divided by kT: 0.947
Free-rotation energy lowering, linear: 0.1277 eV
Free-rotation energy lowering, Langevin: 0.1247 eV
```
